# Oxygen-density mismatch and the ionic dipole at SiO2/oxide interfaces

Before the band lineup between SiO2 and another gate oxide is computed from a relaxed supercell, one must decide which oxygen arrangements the calculation is allowed to reach. A local relaxation started from two intact oxides may never move an oxygen ion across the interface. If such a transfer lowers the energy, the relaxed cell misses a potential step, which can reach a few tenths of a volt. If oxygen is instead allowed to rearrange everywhere, the step may disappear again. The decision depends on what drives the transfer, what opposes it, and which ions can move.

These notes take the contributions one at a time. SiO2 is called S. The other oxide, H, lies on the gate side. Gaussian units are used, with \(e>0\).

## 1. The mismatch

For an oxide of mass density \(\rho\), molar mass \(M\) and \(\nu\) oxygen atoms per formula unit, the oxygen number density and a corresponding areal density are

\[
n_O=\frac{\nu\rho N_A}{M},\qquad \sigma=n_O^{2/3}.
\]

The power \(2/3\) turns a number per volume into a number per area. It measures packing and does not count the atoms in a particular crystal plane. The mismatch is \(\Delta=\sigma_H-\sigma_S\).

With a rough density of 2.2 g/cm³, SiO2 has \(\sigma_S=12.48\) nm⁻². With a rough 9.7 g/cm³, HfO2 has \(\sigma_H=14.55\) nm⁻². Hence \(\Delta=2.07\) nm⁻²: HfO2 is the denser side in oxygen.

Let \(x\) be the net number of oxygen ions per area moved from the facing plane of H to that of S. H loses \(x\) and S gains \(x\), so the remaining mismatch is

\[
m=(\sigma_H-x)-(\sigma_S+x)=\Delta-2x .
\]

Suppose that bonding across the interface makes mismatch costly, with a smooth convex energy \(W(m)\) that has its one minimum at \(m=0\). Let all other costs form a convex function \(R(x)\) with its minimum at \(x=0\). Take \(\Delta>0\). From any \(x<0\), returning to zero lowers \(W\) and does not raise \(R\). From any \(x>\Delta/2\), returning to \(\Delta/2\) also lowers \(W\) without raising \(R\). The minimum therefore lies in

\[
0\le x\le \Delta/2 .
\]

For \(\Delta<0\) the same argument gives \(\Delta/2\le x\le0\). Transfer, if it occurs, goes toward the lower-density side. This conclusion needs no quadratic law, but it assumes that the other costs are lowest at \(x=0\). A strong enough bias in them can reverse the direction.

## 2. The charge

Moving oxygen gives a dipole of this kind if the oxygen carries charge and leaves the opposite charge behind. An O²⁻ ion has charge \(-Ze\) with \(Z=2\), and it leaves a vacancy of charge \(+Ze\). If a neutral oxygen atom crosses and leaves a neutral vacancy, no ionic charges are separated, whatever the mismatch.

Put the negative sheet at depth \(d_S\) inside S and the positive sheet at depth \(d_H\) inside H, and let \(z\) increase from S to H. The pair is neutral and no outside field is applied, so the field vanishes outside the sheets. Gauss's law across the negative sheet gives, between them,

\[
\varepsilon E=-4\pi Zex .
\]

The potential of H minus that of S is

\[
V=-\int E\,dz=4\pi eZx\,\ell,\qquad
\ell=\frac{d_S}{\varepsilon_S}+\frac{d_H}{\varepsilon_H}.
\]

The field energy per area follows from the same field:

\[
U_{\rm el}=\frac1{8\pi}\int\varepsilon E^2dz
=\frac{(4\pi Zex)^2}{8\pi}\,\ell
=2\pi e^2Z^2x^2\ell .
\]

Its derivative, \(4\pi e^2Z^2x\ell=ZeV\), is the extra work needed to move one more ion against the dipole already present.

For \(x>0\), S is negative, H is positive and \(V>0\). The electron bands of H are lowered by \(eV\) relative to those of SiO2. With flat silicon bands and no other field in the stack, the gate must sit higher in potential by \(V\), so the flat-band voltage rises by \(V\). If H has the lower oxygen density and mismatch dominates, every one of these signs reverses.

## 3. Drive against opposition

To weigh the terms, take \(W=Km^2/2\). Let changing the oxygen content of each facing plane cost \(Bx^2/2\), so that the two planes cost \(Bx^2\). Let \(g\) be the chemical energy cost per ion moved from H to S, and \(t\) the cost of creating the vacancy and the extra ion, per transferred ion and in either direction. Then

\[
U=\frac K2(\Delta-2x)^2+Bx^2+gx+t|x|+2\pi e^2Z^2x^2\ell .
\]

The first term expands to \(K\Delta^2/2-2K\Delta x+2Kx^2\). Collecting powers of \(x\),

\[
U=\frac{K\Delta^2}{2}-Dx+\frac A2x^2+t|x|,
\]

\[
D=2K\Delta-g,\qquad A=4K+2B+4\pi e^2Z^2\ell .
\]

For \(x>0\), setting \(dU/dx=0\) gives \(-D+Ax+t=0\), so \(x=(D-t)/A\), which is positive if \(D>t\). For \(x<0\), the derivative of \(t|x|\) is \(-t\), so \(x=(D+t)/A\), which is negative if \(D<-t\). For \(|D|\le t\), the energy does not fall in either direction away from zero, and \(x=0\). In one formula,

\[
x=\operatorname{sign}(D)\,\frac{\max(|D|-t,0)}{A}.
\]

When transfer occurs, multiplying \(|x|\) by the electrostatic part of \(A\) gives

\[
Ze|V|=\frac{4\pi e^2Z^2\ell}{A}\,(|D|-t)<|D|-t .
\]

The step per ion cannot exceed the net drive per ion. Electrostatics limits the transfer as well as producing the voltage.

For HfO2 on SiO2, choose the round values \(K=0.40\) eV nm², \(B=0.50\) eV nm², \(t=0.40\) eV and \(g=0\). They are model inputs, not computed properties of HfO2. The small \(t\) matters most. A separated oxygen vacancy and interstitial in a bulk oxide typically cost several eV, so \(t=0.40\) eV presumes strong binding within the pair and easy sites at the interface. With the other inputs fixed, any \(t\) above the drive found below (1.655 eV) gives no transfer at zero temperature. Use \(d_S=d_H=0.15\) nm and rough permittivities 3.9 and 20:

\[
\ell=\frac{0.15}{3.9}+\frac{0.15}{20}=0.0460\ {\rm nm}.
\]

With \(e^2=1.44\) eV nm, the electrostatic stiffness is \(4\pi(1.44)(4)(0.0460)=3.33\) eV nm², and

\[
A=1.60+1.00+3.33=5.93\ {\rm eV\,nm^2}.
\]

Misfit relief supplies 27% of this stiffness, the facing planes 17% and the electric field 56%. The drive is \(D=1.655\) eV when the unrounded mismatch is carried, which leaves 1.255 eV after \(t\) is paid. Therefore

\[
x=\frac{1.255}{5.927}=0.212\ {\rm nm^{-2}}
=2.1\times10^{13}\ {\rm cm^{-2}},
\]

\[
V=\frac{3.327\times0.2117}{2}\ {\rm V}=0.35\ {\rm V}.
\]

About 10% of the mismatch is transferred, against the 50% that would equalize the two planes. The charge on each side is 6.8 μC/cm². The ceiling \((D-t)/(Ze)\) is 0.63 V, and 56% of it is reached.

## 4. Chemistry can overrule density

The bias \(g\) enters through \(D\), on the same footing as the mismatch. In the HfO2 example there is no transfer for

\[
1.25\ {\rm eV}\le g\le2.05\ {\rm eV}.
\]

Above this range oxygen moves from SiO2 to HfO2, although HfO2 is already denser in oxygen. At \(g=2.5\) eV the step is \(-0.13\) V. Conversely, a chemical bias larger than \(t\) produces a dipole even at \(\Delta=0\). Mismatch is thus neither necessary for an ionic dipole nor sufficient for one.

To isolate density, hold \(K\), \(B\), \(t\), \(g=0\) and the plane depths fixed, and change the densities and permittivities. The last three rows use rough densities of 3.6, 5.0 and 6.5 g/cm³ and rough permittivities of 9, 12 and 25.

| H | \(\Delta\) (nm⁻²) | \(V\) (V) |
|---|---:|---:|
| HfO2 | 2.07 | 0.35 |
| Al2O3 | 3.48 | 0.72 |
| Y2O3 | −0.79 | −0.07 |
| La2O3 | −1.57 | −0.24 |

The sign follows \(\Delta\) because \(g=0\) in every row. The size is not proportional to \(\Delta\): the threshold \(t\) removes a fixed energy from each drive, and \(\ell\) changes with permittivity. For Y2O3, \(|D|=2(0.40)(0.786)=0.63\) eV, so the threshold takes more than half of the drive.

## 5. Why the interior must resist

So far only the two facing planes have exchanged ions. Now remove all creation thresholds and let every oxygen plane exchange ions. Let \(u_i\) be the excess of ions per area in plane \(i\), with energy \(Bu_i^2/2\). At equilibrium the energy of adding one ion is the same in all planes. Away from the interface this reads

\[
Bu_i-Ze\phi_i=\text{constant within each oxide}.
\]

Number the planes from S toward H, and let \(c_i\) be the number of ions per area that have crossed the gap between planes \(i\) and \(i+1\) toward S. Then \(u_i=c_i-c_{i-1}\). Gauss's law gives \(Ze(\phi_{i+1}-\phi_i)=wc_i\), where \(w=4\pi e^2Z^2s/\varepsilon\) and \(s\) is the plane spacing. Subtracting the equilibrium conditions of neighbouring planes,

\[
B(c_{i+1}-2c_i+c_{i-1})=wc_i .
\]

A trial solution \(c_i\propto r^i\) requires \(r+1/r=2+w/B\). For \(w/B>0\) one root is smaller than one and the other larger, so the disturbance decays into each thick oxide. Deep inside, \(u_i=0\). The energy of adding an ion is then \(g-Ze\phi_S\) in S and \(-Ze\phi_H\) in H. Equating the two gives

\[
ZeV=-g .
\]

The interfacial mismatch has dropped out. The overfull facing plane of H can send ions deeper into H as well as across to S, and the facing plane of S can be filled from the interior of S. These inner transfers form dipoles that oppose the one at the interface. Density can still matter for the final step if it changes the bulk chemical difference \(g\), but that is a different cause from misfit between two planes.

Solving the linear equilibrium equations for the HfO2 example, with \(t=0\) and a plane spacing of 0.30 nm, gives 0.464 V with one plane per side, 0.068 V with two and 0.014 V with three. With twenty the step is zero to within a microvolt. If \(g=-0.5\) eV, the twenty-plane result is 0.25 V, as \(-g/(Ze)\) requires.

The opposite case restores the dipole. Let changing an interior plane by one ion cost \(F\), whether the ion is added or removed, and assign \(t/2\) to each facing plane. Consider \(x>0\) with all interior planes unchanged. The energies of adding one further ion to the facing planes are

\[
\lambda_S=g-Ze\phi_S-Km+Bx+\frac t2,
\]

\[
\lambda_H=-Ze\phi_H+Km-Bx-\frac t2 .
\]

The sign of \(Km\) differs because filling S relieves the misfit and filling H increases it. Equilibrium across the interface sets \(\lambda_S=\lambda_H=\lambda\). Adding the two expressions cancels the misfit, stiffness and threshold terms:

\[
\lambda=\frac{(g-Ze\phi_S)+(-Ze\phi_H)}2 .
\]

An interior plane of S stays unchanged if \(\lambda\) lies within \(F\) of \(g-Ze\phi_S\). An interior plane of H stays unchanged if \(\lambda\) lies within \(F\) of \(-Ze\phi_H\). These two centres differ by \(g+ZeV\), and \(\lambda\) is midway between them. Both conditions are therefore

\[
|g+ZeV|\le2F .
\]

The argument for \(x<0\) is the same with signs exchanged. Because the total energy is convex, meeting these conditions makes the confined arrangement the global minimum of this model, not merely a trapped state.

For \(g=0\) and \(Z=2\), the condition is \(F\ge e|V|\), here 0.352 eV. Constrained numerical minimization with three planes per side gives 0.352 V when \(F\) is 1.3 times this value. At 0.7 times this value interior planes take part and the step falls to 0.250 V. An interior defect cost plays the part that a band gap plays for electrons: within a finite window of ionic chemical potential, the interior does not respond.

## 6. Temperature

Entropy favours some transfer even when creating defects costs energy. Treat the interface as \(N\) sites per area, each unmoved, with one forward transfer, or with one backward transfer. In mean field, the energy gained per forward transfer before paying \(t\) is \(h=D-Ax\); for a backward transfer it is \(-h\). Relative to an unmoved site, the weights are

\[
f=e^{(h-t)/k_BT},\qquad b=e^{(-h-t)/k_BT}.
\]

The difference between the forward and backward probabilities gives

\[
x=N\frac{f-b}{1+f+b}.
\]

This must be solved together with \(h=D-Ax\). At a chosen anneal temperature of 1000 K, \(k_BT=0.0862\) eV. With \(N=\sigma_S\), the solution is \(x=0.265\) nm⁻². An explicit sum over the numbers of forward and backward transfers on 600 sites gives the same value to three digits. If this arrangement is frozen in on cooling, the step is 0.44 V instead of 0.35 V.

Heat also creates defects in the interior. Assume as many sites for extra ions as there are oxygen sites. For dilute defects that cost \(F\) each, extra ions and vacancies then each have density \(n_d=n_Oe^{-F/k_BT}\). In a potential \(\phi\) their populations change by opposite Boltzmann factors, and Poisson's equation becomes

\[
\phi''=\frac{8\pi eZn_d}{\varepsilon}\sinh\frac{Ze\phi}{k_BT}.
\]

For \(Ze|\phi|\ll k_BT\), replacing the hyperbolic sine by its argument gives \(\phi''=\phi/\lambda_D^2\), with

\[
\lambda_D^2=\frac{\varepsilon k_BT}{8\pi e^2Z^2n_d}.
\]

With a chosen \(F=2.0\) eV, HfO2 at 1000 K has \(n_d=4.6\times10^{12}\) cm⁻³ and \(\lambda_D\approx1.6\) μm. A 3 nm film is far too thin for these defects to screen the step. The screening length would shrink to 3 nm at \(F=0.92\) eV. At this temperature, thermal screening therefore asks more of the interior than the zero-temperature limit of 0.352 eV. The linear law serves here only to estimate a length. Near the dipole \(Ze|\phi|\) is several times \(k_BT\), so the defects respond more strongly than this law says. Defects in SiO2 also screen, and its lower permittivity gives \(\lambda_D=3\) nm already at \(F=1.04\) eV. Keep the full hyperbolic sine on ten planes per side, with the same \(F\) in both oxides and the facing planes treated as in Section 3. The step then falls from 0.352 V to 0.349 V at \(F=1.5\) eV, 0.33 V at 1.3 eV, 0.24 V at 1.1 eV and 0.12 V at 0.92 eV. Weak screening thus needs \(F\) well above 0.92 eV.

## 7. Weighing the corrections

The sheet formula for \(V\) needs only the average charge, but the energy depends on where the ions sit. Let each transferred ion form a pair with its vacancy, a distance \(d=d_S+d_H\) apart. The binding within a pair is included in \(t\). In a uniform dielectric, two pairs a lateral distance \(r\) apart interact with energy

\[
\frac{2Z^2e^2}{\varepsilon}\left(\frac1r-\frac1{\sqrt{r^2+d^2}}\right).
\]

For randomly placed pairs no closer than \(a\), integrating over area and counting each interaction once gives

\[
\frac{x^2}{2}\int_a^\infty(\cdots)\,2\pi r\,dr
=\frac{2\pi Z^2e^2x^2}{\varepsilon}\left(\sqrt{a^2+d^2}-a\right).
\]

For \(a=0\) this is the sheet energy. For \(a=\sigma_S^{-1/2}=0.283\) nm and \(d=0.30\) nm it is 0.43 times the sheet energy. Applying this factor to the electrostatic part of \(A\), while leaving the relation between \(V\) and \(x\) unchanged, raises the HfO2 step to 0.52 V.

Other changes, made one at a time from the 0.35 V example, give the following:

- Rough electronic permittivities, 2.1 for SiO2 and 4.0 for HfO2, give 0.47 V. Bulk static permittivity is doubtful over 0.15 nm.
- An ionic charge \(Z=1\) gives 0.30 V. The smaller charge is partly offset by a larger transfer.
- An HfO2 density of 9.0 g/cm³ gives 0.19 V. A 7% lower mass density removes almost half of the step: \(\Delta\), a small difference between large numbers, falls by about a third, and the fixed threshold \(t\) enlarges the relative loss.
- The SiO2 density matters as much, and a supercell may use a crystalline form. With the permittivity kept at 3.9, 2.32 g/cm³ gives 0.25 V. The quartz value of 2.65 g/cm³ gives \(\Delta=0.42\) nm⁻², a drive below \(t\), and no step at zero temperature.
- A working field of 5 MV/cm in SiO2 changes the transfer energy by 0.18 eV per ion. If the ions could follow it, the step would change by 0.05 V.

The field between the sheets on the SiO2 side is 19.6 MV/cm, above the roughly 10 MV/cm at which good SiO2 films break down. It extends over 0.15 nm and drops 0.295 V, so a breakdown field for a whole film cannot be applied to it directly. It does show that the linear dielectric description is strained.

Incomplete compensation is a separate matter. If 1% of the transferred charge has no partner, this net sheet at the interface shifts the flat-band voltage in magnitude by

\[
\frac{4\pi eZ(0.01x)L_H}{\varepsilon_H}=11.5\ {\rm mV}
\]

for an HfO2 thickness \(L_H=3\) nm. This shift grows with \(L_H\), whereas the dipole step does not. Varying the HfO2 thickness at fixed interface preparation can separate the two if charge in the rest of the film is negligible or independently known.

In real gate stacks, interface-related flat-band shifts are roughly a few tenths of a volt, typically positive for Al2O3 and HfO2 and negative for Y2O3 and La2O3. The model signs agree with this pattern, but with \(g=0\) they follow \(\Delta\) by construction, so the agreement does not show that density mismatch is the cause in real stacks. The Al2O3 value of 0.72 V is on the high side, and the shared energy parameters give no reason to trust its size. It also depends strongly on the assumed density: 3.2 g/cm³ instead of 3.6 gives 0.43 V. Real interfaces also break the assumption of two unmixed oxides with \(g=0\): silicate formation, for example, changes the chemical energy. In the HfO2 example, raising \(g\) from zero to 2.5 eV moves the step from 0.35 to \(-0.13\) V and so reverses its sign.

For the supercell, this gives a conditional procedure. Compare the intact interface with structures in which oxygen has been moved in each direction, and relax each one. Confirm that the vacancy and the extra oxygen really carry opposite charges; if electrons neutralize both, this dipole is absent. Then compute the costs of adding and of removing oxygen in the interior of each oxide. The condition \(|g+ZeV|\le2F\) holds when these costs are equal and \(t\) is split evenly between the facing planes; otherwise \(\lambda\) must be compared with each cost separately. If the interior stays unchanged by this test and thermal screening is weak, a lineup with transfer confined to the interface is justified. If interior planes exchange oxygen freely, without a creation cost, the bulk chemical difference sets the far-to-far step instead. Between these cases, with a finite \(F\) too small for confinement and no thermal defects, the step in thick oxides settles where \(|g+ZeV|=2F\).
